# When a Patchy Metal Gate Departs from Its Average Work Function: a numerical check

```python
"""
Result under test: below threshold, a patchy gate gives a local threshold
V_T(r) = V_T(mean work function) + K convolved with the work-function offset.
K has unit area and transform H(k) = m*T(k), where T is the electrostatic
transfer from gate to channel plane and m = 1/T(0).  Its electrostatic
distance lam is defined by H = 1 - lam^2*k^2 + ... at small k.
Lengths are nm, potentials V, work functions eV, permittivities relative.
Potential zero: intrinsic level of the film at the source Fermi level.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as c
from scipy.integrate import simpson
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import j0, j1, k1

# Rough typical device values; silicon is split at the mid-film channel plane.
thickness = np.array([2.0, 0.8, 3.5, 3.5, 25.0])
eps = np.array([20.0, 3.9, 11.7, 11.7, 3.9])
phi_low, phi_high, phi_intrinsic = 4.4, 4.6, 4.61
delta_phi = phi_high - phi_low
temperature, hot_temperature = 300.0, 358.0
kT = c.k * temperature / c.e
n_i, n_threshold, n_ground = 1e10, 1e17, 1e18       # cm^-3
psi_th = kT * np.log(n_threshold / n_i)
psi_ground = kT * np.log(n_ground / n_i)
series_total = np.sum(thickness / eps)
series_channel = np.sum(thickness[:3] / eps[:3])
m = series_total / (series_total - series_channel)


def uniform_threshold(work_function):
    return work_function - phi_intrinsic + m * psi_th - (m - 1) * psi_ground


def march(k):
    """Channel and gate potentials for unit displacement at the ground plane."""
    potential, flux = 0 * k, 1 + 0 * k
    channel = potential
    for i in reversed(range(len(thickness))):
        ch, sh = np.cosh(k * thickness[i]), np.sinh(k * thickness[i])
        potential, flux = (potential * ch + flux * sh / (eps[i] * k),
                           flux * ch + potential * eps[i] * k * sh)
        if i == 3:
            channel = potential
    return channel, potential


def H(k):
    channel, gate = march(k)
    return m * channel / gate


def electrostatic_distance(t, e, n_top):
    """Depth integral for lam; the channel lies below the first n_top layers."""
    n = 2000
    dz, ez = np.repeat(t / n, n), np.repeat(e, n)
    a = np.cumsum(dz / ez) - 0.5 * dz / ez
    total = np.sum(t / e)
    b = total - a
    ac = np.sum(t[:n_top] / e[:n_top])
    top = np.arange(len(dz)) < n_top * n
    upper = np.sum((dz * ez * a * b)[top])
    lower = np.sum((dz * ez * b * b)[~top])
    return np.sqrt((upper + ac / (total - ac) * lower) / total)


lam = electrostatic_distance(thickness, eps, 3)
small_k = 1e-3
assert abs((1 - H(small_k)) / small_k**2 / lam**2 - 1) < 2e-3

k_grid = np.linspace(1e-6, 5, 10001)
H_grid = H(k_grid)


def disc_fraction(r, radius):
    """Fraction of a disc's work-function offset present in V_T at radius r."""
    return simpson(radius * j1(k_grid * radius) * j0(k_grid * r) * H_grid,
                   x=k_grid)


# Independent finite-volume Poisson solver, planar or axisymmetric.
cells = np.array([8, 4, 10, 10, 40])
dz = np.repeat(thickness / cells, cells)
ez = np.repeat(eps, cells)
silicon = np.repeat([0.0, 0.0, 1.0, 1.0, 0.0], cells)
mass_z = 0.5 * (dz[:-1] * ez[:-1] + dz[1:] * ez[1:])
silicon_z = 0.5 * (dz[:-1] * silicon[:-1] + dz[1:] * silicon[1:])
CHANNEL, FRONT, BACK, OXIDE_JOIN = 21, 11, 31, 7    # interior depth nodes


def chain(g):
    return sp.diags([-g, np.r_[g, 0] + np.r_[0, g], -g], [-1, 0, 1],
                    format="csr")


stiff_z = chain(ez / dz)[1:-1, 1:-1]


def lateral_areas(x, is_round):
    edges = np.r_[x[0], 0.5 * (x[1:] + x[:-1]), x[-1]]
    return np.diff(edges**2) / 2 if is_round else np.diff(edges)


def poisson(x, is_round, gate, ground, mobile=False):
    area = lateral_areas(x, is_round)
    face = 0.5 * (x[1:] + x[:-1]) if is_round else np.ones(len(x) - 1)
    matrix = (sp.kron(chain(face / np.diff(x)), sp.diags(mass_z))
              + sp.kron(sp.diags(area), stiff_z)).tocsc()
    source = np.zeros((len(x), len(mass_z)))
    source[:, 0] += area * ez[0] / dz[0] * gate
    source[:, -1] += area * ez[-1] / dz[-1] * ground
    source = source.ravel()
    psi = spsolve(matrix, source)
    if mobile:
        # Electron density is converted from cm^-3 to nm^-3.
        weight = (np.kron(area, silicon_z) * c.e / c.epsilon_0 * 1e9
                  * n_i * 1e-21)
        for _ in range(100):
            charge = weight * np.exp(psi / kT)
            step = spsolve((matrix + sp.diags(charge / kT)).tocsc(),
                           source - matrix @ psi - charge)
            psi = psi + step
            if np.max(np.abs(step)) < 1e-8:
                break
        else:
            raise RuntimeError("Poisson iteration did not converge")
    return psi.reshape(len(x), -1)


# Whole disc profiles against the Hankel integral.
disc_error = 0.0
for diameter in (10.0, 20.0, 40.0):
    radius = diameter / 2
    h = radius / (round(radius / 0.5) + 0.5)
    x = h * np.arange(int((radius + 80) / h) + 1)
    direct = m * poisson(x, True, (x < radius).astype(float), 0.0)[:, CHANNEL]
    pick = np.arange(0, int(2 * radius / h), 4)
    formula = np.array([disc_fraction(x[i], radius) for i in pick])
    disc_error = max(disc_error, np.max(np.abs(direct[pick] - formula)))
assert disc_error < 0.01


def square_wave_terms(width):
    n = np.arange(1, int(6 * width / np.pi) + 2, 2)
    return n * np.pi / width, 4 / np.pi * (-1.0)**((n - 1) // 2) / n


def stripe(x, width):
    """Filtered +1/-1 stripes; a low-work-function stripe is centred at 0."""
    k, amplitude = square_wave_terms(width)
    return np.cos(np.outer(x, k)) @ (amplitude * H(k))


def checkerboard(x, y, width):
    k, amplitude = square_wave_terms(width)
    weights = np.outer(amplitude, amplitude) * H(np.hypot(k[:, None], k))
    return np.cos(np.outer(x, k)) @ weights @ np.cos(np.outer(y, k)).T


x = np.linspace(0, 20, 41)
direct = m * poisson(x, False, np.sign(10 - x), 0.0)[:, CHANNEL]
assert np.max(np.abs(direct - stripe(x, 20.0))) < 0.015

# Unequal patches at the average-work-function threshold: mean psi = psi_th.
work = np.where(x < 8.1, phi_low, phi_high)
area = lateral_areas(x, False)
mean_work = np.average(work, weights=area)
psi = poisson(x, False, uniform_threshold(mean_work) - work + phi_intrinsic,
              psi_ground)[:, CHANNEL]
assert abs(np.average(psi, weights=area) - psi_th) < 1e-7
assert np.ptp(psi) > kT

diameters = np.array([5.0, 10.0, 20.0, 40.0, 80.0])
fractions = np.array([disc_fraction(0.0, d / 2) for d in diameters])
scaled = diameters / (2 * lam)
estimates = 1 - scaled * k1(scaled)
assert np.all(np.diff(fractions) > 0)
assert fractions[0] < 0.2 and fractions[-1] > 0.9
assert np.max(np.abs(fractions - estimates)) < 0.06
half_diameter = brentq(lambda d: disc_fraction(0.0, d / 2) - 0.5, 2, 80)
thermal_diameter = brentq(
    lambda d: disc_fraction(0.0, d / 2) * delta_phi - m * kT, 1, 80)
region_radius = brentq(lambda r: disc_fraction(r, 20.0) - 0.5, 0, 40)

# Leading lateral decay length: depth eigenproblem against transfer pole.
kappa_grid = np.sqrt(eigh(stiff_z.toarray(), np.diag(mass_z),
                          eigvals_only=True)[0])
kappa = brentq(lambda q: march(1j * q)[1].real,
               0.97 * kappa_grid, 1.03 * kappa_grid)
assert abs(kappa / kappa_grid - 1) < 0.01
decay_length = 1 / kappa


def network_conductance(log_x, log_y):
    """Relative conductance of a square sheet, electrodes at first/last x."""
    n = log_x.shape[0]
    ids = np.arange((n + 1)**2).reshape(n + 1, n + 1)
    gx = np.exp(log_x)
    gx[:, [0, -1]] *= 0.5
    g = np.r_[gx.ravel(), np.exp(log_y).ravel()]
    start = np.r_[ids[:-1].ravel(), ids[:, :-1].ravel()]
    end = np.r_[ids[1:].ravel(), ids[:, 1:].ravel()]
    bond = np.arange(len(g))
    incidence = sp.csr_matrix(
        (np.r_[np.ones(len(g)), -np.ones(len(g))],
         (np.r_[bond, bond], np.r_[start, end])), shape=(len(g), ids.size))
    laplacian = (incidence.T @ sp.diags(g) @ incidence).tocsr()
    voltage = np.zeros(ids.size)
    voltage[ids[0]] = 1
    free = ids[1:-1].ravel()
    voltage[free] = spsolve(laplacian[free][:, free].tocsc(),
                            -(laplacian @ voltage)[free])
    return voltage @ (laplacian @ voltage)


log_scale = delta_phi / (2 * m * kT)
widths = np.array([5.0, 20.0, 40.0])
stripe_rows = []
for width in widths:
    points = (np.arange(2000) + 0.5) * width / 2000
    log_g = log_scale * stripe(points, width)
    parallel = np.mean(np.exp(log_g))
    across = 1 / np.mean(np.exp(-log_g))
    centre = stripe(np.array([0.0]), width)[0]
    estimate = 1 - 1 / np.cosh(width / (2 * lam))
    assert abs(centre - estimate) < 0.06
    stripe_rows.append((centre, estimate, -m * kT * np.log(parallel),
                        -m * kT * np.log(across)))

n, width = 80, 40.0
nodes = np.linspace(0, width, n + 1)
mids = 0.5 * (nodes[1:] + nodes[:-1])
s_node, s_mid = (log_scale * stripe(v, width) for v in (nodes, mids))
g_parallel = network_conductance(np.tile(s_node, (n, 1)),
                                 np.tile(s_mid, (n + 1, 1)))
g_across = network_conductance(np.tile(s_mid[:, None], (1, n + 1)),
                               np.tile(s_node[:, None], (1, n)))
assert abs(np.log(g_parallel / parallel)) < 0.01
assert abs(np.log(g_across / across)) < 0.01
g_checker = network_conductance(log_scale * checkerboard(nodes[:0], nodes, width)
                                if n == 0 else
                                log_scale * checkerboard(mids, nodes, width),
                                log_scale * checkerboard(nodes, mids, width))
checker_centre = checkerboard(np.array([0.0]), np.array([0.0]), width)[0, 0]
assert abs(np.log(g_checker)) < 0.02
assert checker_centre * delta_phi > m * kT

# Neglected effects for a 20 nm low-work-function grain.
radius = 10.0
x = radius / 10.5 * np.arange(96)
inside = x < radius
work = np.where(inside, phi_low, phi_high)
v_high = uniform_threshold(phi_high)
v_centre = v_high - fractions[2] * delta_phi


def grain_potential(v_gate, mobile):
    return poisson(x, True, v_gate - work + phi_intrinsic, psi_ground, mobile)


linear_centre = grain_potential(v_centre, False)[0, CHANNEL]
assert abs(linear_centre - psi_th) < 2e-3
v_linear_grid = v_centre + m * (psi_th - linear_centre)
v_mobile = v_linear_grid
for _ in range(5):
    residual = psi_th - grain_potential(v_mobile, True)[0, CHANNEL]
    v_mobile += m * residual
assert abs(psi_th - grain_potential(v_mobile, True)[0, CHANNEL]) < 1e-4
mobile_shift = v_mobile - v_linear_grid
psi_linear = grain_potential(v_high, False)[0, CHANNEL]
psi_mobile = grain_potential(v_high, True)[0, CHANNEL]
screening = psi_linear - psi_mobile
supply = 0.9
on_state = grain_potential(supply, True)
oxide_field = 10 * np.max(np.abs(on_state[:, OXIDE_JOIN]
                                 - on_state[:, FRONT])) / thickness[1]

patch = poisson(x, True, inside.astype(float), 0.0)[0]
uniform = poisson(x, True, np.ones(len(x)), 0.0)[0]
film = slice(FRONT, BACK + 1)
state = np.sin(np.pi * np.linspace(0, 1, BACK - FRONT + 1))**2
state_fraction = (state @ patch[film]) / (state @ uniform[film])
front_fraction = patch[FRONT] / uniform[FRONT]
film_drop = ((psi_th - psi_ground) / (series_total - series_channel)
             * (thickness[2] + thickness[3]) / eps[2])

# Leading quantum correction to thermal density, tested on an oscillator.
q = np.linspace(-8, 8, 321)
hq = q[1] - q[0]
oscillator = (np.diag(1 / hq**2 + q**2 / 2)
              - np.diag(np.ones(320) / (2 * hq**2), 1)
              - np.diag(np.ones(320) / (2 * hq**2), -1))
energy, states = eigh(oscillator)
beta = 0.5
quantum = np.sum(states[160]**2 * np.exp(-beta * energy)) / hq
log_ratio = np.log(quantum * np.sqrt(2 * np.pi * beta))
assert abs(log_ratio / (-beta**2 / 12) - 1) < 0.1
hbar2_m = c.hbar**2 / c.m_e / c.e * 1e18            # eV nm^2
curvature = simpson(radius * k_grid**2 * j1(k_grid * radius) * H_grid,
                    x=k_grid)
mass_lateral, mass_heavy = 0.19, 0.916
quantum_shift = delta_phi * hbar2_m * curvature / (12 * mass_lateral * kT)
quantum_shift_heavy = quantum_shift * mass_lateral / mass_heavy

# Rough transport and tunnelling inputs.
mobility, channel_length = 200.0, 100.0             # cm2/Vs, nm
thermal_speed = np.sqrt(2 * kT * c.e / (np.pi * mass_lateral * c.m_e))
free_path = 2 * mobility * 1e-4 * kT / thermal_speed * 1e9
barriers, tunnel_masses = np.array([1.5, 3.1]), np.array([0.17, 0.40])
tunnel_exponent = 2 * np.sum(thickness[:2]
                             * np.sqrt(2 * tunnel_masses * barriers / hbar2_m))
film_m = (thickness[2] + thickness[3]) * 1e-9
attempt = np.pi * c.hbar / (2 * mass_heavy * c.m_e * film_m**2)
transit = (channel_length * 1e-9)**2 / (2 * mobility * 1e-4 * kT)
tunnel_loss = attempt * transit * np.exp(-tunnel_exponent)
N_c = 2 * (2 * np.pi * 1.08 * c.m_e * c.k * temperature
           / c.h**2)**1.5 * 1e-6
ratio_room = np.exp(fractions[2] * delta_phi / (m * kT))
ratio_hot = np.exp(fractions[2] * delta_phi
                   / (m * c.k * hot_temperature / c.e))
eot = thickness[1] + thickness[0] * eps[1] / eps[0]
lam_same_eot = electrostatic_distance(np.array([eot, 3.5, 3.5, 25.0]),
                                      np.array([3.9, 11.7, 11.7, 3.9]), 2)

print(f"HfO2, SiO2, Si, buried oxide: 2 x film half = {thickness} nm")
print(f"relative permittivities: {eps}")
print(f"TiN work functions: {phi_low:.1f}, {phi_high:.1f} eV")
print(f"intrinsic level below vacuum: {phi_intrinsic:.2f} eV")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"intrinsic density: {n_i:.1e} cm^-3")
print(f"threshold density: {n_threshold:.1e} cm^-3")
print(f"ground-plane doping: {n_ground:.1e} cm^-3")
print(f"psi_th, ground potential: {psi_th:.4f}, {psi_ground:.4f} V")
print(f"body factor m: {m:.4f}; m*kT: {m*kT:.4f} eV")
print(f"electrostatic distance: {lam:.3f} nm = {10*lam:.1f} angstrom")
print(f"equivalent oxide thickness: {eot:.3f} nm")
print(f"distance with SiO2 of same equivalent: {lam_same_eot:.3f} nm")
print(f"uniform V_T at 4.4 eV: {uniform_threshold(phi_low):.4f} V")
print(f"uniform V_T at 4.5 eV: {uniform_threshold(4.5):.4f} V")
print(f"uniform V_T at 4.6 eV: {v_high:.4f} V")
for d, f, e in zip(diameters, fractions, estimates):
    print(f"disc {d:.0f} nm: kept {f:.3f}, estimate {e:.3f}, "
          f"centre V_T {v_high-f*delta_phi:.4f} V")
print(f"largest disc-profile test error: {disc_error:.5f}")
print(f"half-retention diameter: {half_diameter:.2f} nm")
print(f"diameter with V_T offset m*kT: {thermal_diameter:.2f} nm")
print(f"40 nm disc, midpoint region radius: {region_radius:.2f} nm")
for w, row in zip(widths, stripe_rows):
    print(f"stripe {w:.0f} nm: kept {row[0]:.3f}, estimate {row[1]:.3f}")
    print(f"  mid-film shift, no mobile charge, along, across: {1e3*row[2]:.2f}, "
          f"{1e3*row[3]:.2f} mV")
print(f"40 nm checkerboard, centre fraction kept: {checker_centre:.3f}")
print(f"checkerboard relative conductance: {g_checker:.5f}")
print(f"infinite checkerboard, mid-film shift, no mobile charge: {-1e3*m*kT*np.log(g_checker):.3f} mV")
print("neglected effects, 20 nm disc where a patch is meant:")
print(f"mobile charge, centre V_T shift: {1e3*mobile_shift:.2f} mV")
print(f"screening at 4.6 eV threshold: {1e3*screening:.1f} mV")
print(f"kept: mid-plane {fractions[2]:.3f}, film state "
      f"{state_fraction:.3f}, front {front_fraction:.3f}")
print(f"uniform-gate potential drop across film at threshold: {1e3*film_drop:.2f} mV")
print(f"lateral masses: {mass_lateral:.2f}, {mass_heavy:.3f} m_e")
print(f"lateral quantum V_T shifts: {1e3*quantum_shift:.2f}, "
      f"{1e3*quantum_shift_heavy:.2f} mV")
print(f"threshold density / band density: {n_threshold/N_c:.5f}")
print(f"linear density ratio, 300 K: {ratio_room:.1f}")
print(f"linear density ratio, {hot_temperature:.0f} K: {ratio_hot:.1f}")
print(f"Boltzmann-charge peak SiO2 field at {supply:.1f} V: {oxide_field:.2f} MV/cm")
print(f"source/drain decay length: {decay_length:.2f} nm")
print(f"mobility: {mobility:.0f} cm2/Vs; mean free path: {free_path:.1f} nm")
print(f"HfO2, SiO2 barriers: {barriers} eV; masses: {tunnel_masses} m_e")
print(f"channel length for transit: {channel_length:.0f} nm")
print(f"zero-field gate-tunnelling loss per transit: {tunnel_loss:.1e}")
print("all assertions hold")
```

Output:

```
HfO2, SiO2, Si, buried oxide: 2 x film half = [ 2.   0.8  3.5  3.5 25. ] nm
relative permittivities: [20.   3.9 11.7 11.7  3.9]
TiN work functions: 4.4, 4.6 eV
intrinsic level below vacuum: 4.61 eV
temperature: 300 K; kT: 0.02585 eV
intrinsic density: 1.0e+10 cm^-3
threshold density: 1.0e+17 cm^-3
ground-plane doping: 1.0e+18 cm^-3
psi_th, ground potential: 0.4167, 0.4762 V
body factor m: 1.0901; m*kT: 0.0282 eV
electrostatic distance: 7.627 nm = 76.3 angstrom
equivalent oxide thickness: 1.190 nm
distance with SiO2 of same equivalent: 7.501 nm
uniform V_T at 4.4 eV: 0.2013 V
uniform V_T at 4.5 eV: 0.3013 V
uniform V_T at 4.6 eV: 0.4013 V
disc 5 nm: kept 0.078, estimate 0.095, centre V_T 0.3857 V
disc 10 nm: kept 0.245, estimate 0.244, centre V_T 0.3523 V
disc 20 nm: kept 0.549, estimate 0.520, centre V_T 0.2915 V
disc 40 nm: kept 0.846, estimate 0.833, centre V_T 0.2322 V
disc 80 nm: kept 0.980, estimate 0.984, centre V_T 0.2053 V
largest disc-profile test error: 0.00041
half-retention diameter: 18.07 nm
diameter with V_T offset m*kT: 7.01 nm
40 nm disc, midpoint region radius: 18.12 nm
stripe 5 nm: kept 0.024, estimate 0.051
  mid-film shift, no mobile charge, along, across: -0.05, 0.05 mV
stripe 20 nm: kept 0.536, estimate 0.498
  mid-film shift, no mobile charge, along, across: -22.59, 22.59 mV
stripe 40 nm: kept 0.863, estimate 0.856
  mid-film shift, no mobile charge, along, across: -51.75, 51.75 mV
40 nm checkerboard, centre fraction kept: 0.787
checkerboard relative conductance: 1.00000
infinite checkerboard, mid-film shift, no mobile charge: 0.000 mV
neglected effects, 20 nm disc where a patch is meant:
mobile charge, centre V_T shift: 3.12 mV
screening at 4.6 eV threshold: 40.7 mV
kept: mid-plane 0.549, film state 0.557, front 0.751
uniform-gate potential drop across film at threshold: -5.31 mV
lateral masses: 0.19, 0.916 m_e
lateral quantum V_T shifts: 2.54, 0.53 mV
threshold density / band density: 0.00355
linear density ratio, 300 K: 49.3
linear density ratio, 358 K: 26.2
Boltzmann-charge peak SiO2 field at 0.9 V: 4.18 MV/cm
source/drain decay length: 9.68 nm
mobility: 200 cm2/Vs; mean free path: 8.4 nm
HfO2, SiO2 barriers: [1.5 3.1] eV; masses: [0.17 0.4 ] m_e
channel length for transit: 100 nm
zero-field gate-tunnelling loss per transit: 1.4e-07
all assertions hold
```
